# Plateau and exponential tail in plug-flow deposition with zero-order surface consumption: a numerical check

```python
"""Zero-order surface consumption behind a transport film in plug flow.

Result under test, for inlet concentration C_in > R0/h:
  flux J = R0                         for x <= x_switch
  flux J = R0*exp(-(x-x_switch)/ell)  for x >  x_switch
  x_switch = (u*H/R0)*(C_in - R0/h),  ell = u*H/h
For C_in <= R0/h:  J = h*C_in*exp(-x/ell) from the inlet.
u: gas speed, H: gas volume per growing area, h: film coefficient,
R0: zero-order consumption flux, C: bulk concentration, D: diffusivity.
Internal units: cm, s, molecules. The example is tungsten from WF6 and H2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded

# Chosen, rough parameters
T = 700.0              # K
p_total = 80.0         # Torr
p_in = 0.5             # Torr of WF6
u = 200.0              # cm/s
H = 1.0                # cm, half-gap, both walls growing
D = 16.0               # cm2/s
h = 2.0 * D / H        # cm/s
rate0 = 300.0          # nm/min
n_solid = 6.3e22       # tungsten atoms per cm3
L = 60.0               # cm

per_torr = const.torr / (const.k * T) * 1e-6   # molecules/cm3 per Torr
C_in = p_in * per_torr
R0 = rate0 * 1e-7 / 60.0 * n_solid
C_star = R0 / h
ell = u * H / h
x_switch = u * H / R0 * (C_in - C_star)
assert 0 < x_switch < L


def flux_formula(x):
    x = np.asarray(x, dtype=float)
    return R0 * np.exp(-np.maximum(x - x_switch, 0.0) / ell)


# Saturable surface law R0*Cs/(K+Cs), integrated numerically
def film_flux(C, K):
    """Solve h*(C-Cs) = R0*Cs/(K+Cs) for Cs and return the flux."""
    p = K + R0 / h - C
    root = np.sqrt(p * p + 4 * K * C)
    Cs = 2 * K * C / (p + root) if p > 0 else (root - p) / 2
    return h * (C - Cs)


def saturable_profile(K, C_start):
    sol = solve_ivp(lambda x, y: [-film_flux(y[0], K) / (u * H)],
                    (0, L), [C_start], method="DOP853", rtol=1e-10,
                    atol=1e-10 * C_star, max_step=0.1, dense_output=True)
    assert sol.success

    def conc(x):
        return sol.sol(np.atleast_1d(x))[0]

    def flux(x):
        return np.array([film_flux(c, K) for c in conc(x)])
    return conc, flux


x_grid = np.sort(np.append(np.linspace(0, L, 1201), x_switch))
corner = {}
for kappa, tol in ((1e-4, 0.06), (1e-6, 0.015)):
    conc_num, flux_num = saturable_profile(kappa * C_star, C_in)
    deficit = 1 - flux_num(x_switch)[0] / R0
    corner[kappa] = deficit / np.sqrt(kappa)
    assert abs(corner[kappa] - 1) < tol
    error = np.abs(flux_num(x_grid) - flux_formula(x_grid)) / R0
    assert error.max() < 1.1 * np.sqrt(kappa)
# conc_num and flux_num now belong to the smallest K
away = np.abs(x_grid - x_switch) > 0.5 * ell
error_away = error[away].max()
assert error_away < 5e-5

# Slopes on both sides of the corner, from the numerical solution
step = 0.02 * ell


def slope(x):
    pair = flux_num([x - step, x + step])
    return (pair[1] - pair[0]) / (2 * step) * ell / R0


slope_before = slope(x_switch - 0.1 * ell)
slope_after = slope(x_switch + 0.1 * ell)
assert abs(slope_before) < 1e-3
assert abs(slope_after + np.exp(-0.1)) < 1e-3

# Material balance: integrated formula against numerical bulk loss
deposited = (quad(flux_formula, 0, x_switch)[0]
             + quad(flux_formula, x_switch, L)[0])
lost = u * H * (C_in - conc_num(L)[0])
assert abs(deposited / lost - 1) < 1e-5
utilisation = deposited / (u * H * C_in)

# Starved inlet: no plateau
_, flux_starved = saturable_profile(1e-6 * C_star, 0.5 * C_star)
starved_formula = h * 0.5 * C_star * np.exp(-x_grid / ell)
assert np.max(np.abs(flux_starved(x_grid) - starved_formula)) / R0 < 1e-5

# Finite half-saturation pressure in the example
finite_K = []
for p_half in (0.001, 0.01):
    _, flux_K = saturable_profile(p_half * per_torr, C_in)
    finite_K.append((p_half, *(rate0 * flux_K([0.0, x_switch]) / R0)))

# Two-dimensional channel: parabolic flow, cross-stream diffusion
N = 80
dy = H / N
dx = 0.05
edges = np.linspace(0, 1, N + 1)
speed = 1.5 * u * np.diff(edges - edges**3 / 3) * N
assert abs(speed.mean() / u - 1) < 1e-12
lap = 2 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1)
lap[0, 0] = lap[-1, -1] = 1
M = np.diag(speed * dy / dx) + D / dy * lap
inv_fixed_flux = np.linalg.inv(M)
M[-1, -1] += 2 * D / dy
inv_absorbing = np.linalg.inv(M)
c = np.full(N, C_in)
x2, J2, sh2 = [], [], []
for i in range(1, int(round(L / dx)) + 1):
    source = speed * dy / dx * c
    trial_source = source.copy()
    trial_source[-1] -= R0
    trial = inv_fixed_flux @ trial_source
    wall = trial[-1] - R0 * dy / (2 * D)
    if wall >= 0:
        c, J = trial, R0
    else:
        c = inv_absorbing @ source
        wall, J = 0.0, 2 * D / dy * c[-1]
    mean = np.sum(speed * c) / np.sum(speed)
    x2.append(i * dx)
    J2.append(J)
    sh2.append(J * H / (D * (mean - wall)))
x2, J2, sh2 = map(np.array, (x2, J2, sh2))
switch_2d = x2[np.argmax(J2 < R0 * (1 - 1e-9))]
switch_developed = u * H / R0 * (C_in - 17 / 35 * R0 * H / D)
sh_plateau = sh2[np.argmin(np.abs(x2 - 30))]
sh_tail = sh2[-1]
assert abs(switch_2d - switch_developed) < 0.15
assert abs(sh_plateau / (35 / 17) - 1) < 0.005
assert sh_tail < h * H / D < sh_plateau
error_2d = np.max(np.abs(J2 - flux_formula(x2))) / R0
assert error_2d < 0.08

# Axial diffusion: boundary-value problem with flux min(R0, h*C)
xa = np.linspace(0, 80, 4001)
da = xa[1] - xa[0]
kinetic = xa < x_switch
for _ in range(60):
    bands = np.zeros((3, xa.size))
    bands[0, 2:] = u / (2 * da) - D / da**2
    bands[1] = 2 * D / da**2 + np.where(kinetic, 0, h / H)
    bands[2, :-2] = -u / (2 * da) - D / da**2
    rhs = np.where(kinetic, -R0 / H, 0.0)
    bands[1, 0], bands[0, 1], rhs[0] = u + D / da, -D / da, u * C_in
    bands[1, -1], bands[2, -2], rhs[-1] = 1, -1, 0
    Ca = solve_banded((1, 1), bands, rhs)
    updated = Ca > C_star
    if np.array_equal(updated, kinetic):
        break
    kinetic = updated
else:
    raise AssertionError("axial-diffusion iteration did not settle")
i50, i60 = np.searchsorted(xa, [50 - da / 2, 60 - da / 2])
ell_axial_num = (xa[i60] - xa[i50]) / np.log(Ca[i50] / Ca[i60])
ell_axial = 2 * D / (-u + np.sqrt(u * u + 4 * D * h / H))
assert abs(ell_axial_num / ell_axial - 1) < 1e-3
J_axial = np.minimum(R0, h * Ca)
inside = xa <= L
error_axial = np.max(np.abs(J_axial - flux_formula(xa))[inside]) / R0

# Other neglected effects, for WF6 + 3 H2 -> W + 6 HF
used = p_in - C_star / per_torr
p_h2_in = p_total - p_in
p_h2_switch = p_total * (p_h2_in - 3 * used) / (p_total + 2 * used)
rate_loss_h2 = 1 - np.sqrt(p_h2_switch / p_h2_in)
expansion = 2 * used / p_total
E_act = 0.7            # eV, rough
dT = 5.0               # K
kB_eV = const.k / const.e
hot_factor = np.exp(E_act / kB_eV * (1 / T - 1 / (T + dT)))
switch_hot = u * H / (R0 * hot_factor) * (C_in - R0 * hot_factor / h)
viscosity = 1.6e-5     # Pa s, rough, hydrogen
molar_mass = (2.016 * p_h2_in + 297.83 * p_in) / p_total * 1e-3
density = p_total * const.torr * molar_mass / (const.R * T)
reynolds = density * (u * 0.01) * (4 * H * 0.01) / viscosity
drop = 3 * viscosity * u * 0.01 * L * 0.01 / (H * 0.01)**2 / const.torr

print(f"Temperature: {T:.0f} K; total pressure: {p_total:.0f} Torr")
print(f"Inlet WF6 pressure: {p_in:.2f} Torr")
print(f"Concentration per Torr: {per_torr:.4e} cm^-3")
print(f"Inlet concentration C_in: {C_in:.4e} cm^-3")
print(f"Gas speed u: {u:.0f} cm/s; half-gap H: {H:.1f} cm")
print(f"Diffusivity D: {D:.0f} cm2/s; film coefficient h: {h:.0f} cm/s")
print(f"Equivalent film thickness D/h: {D / h:.2f} cm")
print(f"Plateau growth rate: {rate0:.0f} nm/min")
print(f"Tungsten atom density: {n_solid:.2e} cm^-3")
print(f"Consumption flux R0: {R0:.4e} cm^-2 s^-1")
print(f"Switch concentration R0/h: {C_star:.4e} cm^-3")
print(f"Switch WF6 pressure: {C_star / per_torr:.4f} Torr")
print(f"Inlet surface WF6 pressure: {used:.4f} Torr")
print(f"Plateau length x_switch: {x_switch:.2f} cm")
print(f"Decay length ell: {ell:.3f} cm")
x95 = x_switch + ell * np.log(1 / 0.95)
print(f"Length with growth >= 95% of plateau: {x95:.2f} cm")
for x in (0, 20, x_switch, 40, 45, 50, L):
    g = rate0 * flux_formula(x) / R0
    print(f"Growth at x = {x:.2f} cm: {g:.1f} nm/min")
print(f"WF6 utilisation over {L:.0f} cm: {100 * utilisation:.2f} %")
for kappa, ratio in corner.items():
    print(f"Corner deficit/sqrt(kappa), kappa={kappa:.0e}: {ratio:.4f}")
print(f"Largest error away from corner, kappa=1e-6: {error_away:.1e} R0")
print(f"Slope 0.1 ell before switch: {slope_before:.5f} R0/ell")
print(f"Slope 0.1 ell after switch: {slope_after:.5f} R0/ell")
for p_half, g0, gs in finite_K:
    print(f"Half-saturation {p_half:.3f} Torr: growth at inlet "
          f"{g0:.1f}, at x_switch {gs:.1f} nm/min")
print(f"2D channel: first grid point past plateau: {switch_2d:.2f} cm")
print(f"Developed-profile prediction: {switch_developed:.2f} cm")
print(f"2D channel h*H/D on plateau: {sh_plateau:.4f}")
print(f"2D channel h*H/D in tail: {sh_tail:.4f}")
print(f"Largest 2D - film difference on this grid: {100 * error_2d:.2f} % of R0")
print(f"Decay length with axial diffusion: {ell_axial:.3f} cm")
print(f"Same from boundary-value problem: {ell_axial_num:.3f} cm")
print(f"Largest axial-diffusion change: {100 * error_axial:.2f} % of R0")
print(f"Rate loss by H2 depletion and dilution at switch: {100 * rate_loss_h2:.2f} %")
print(f"Gas expansion by reaction at switch: {100 * expansion:.2f} %")
print(f"Activation energy (rough): {E_act:.1f} eV; error: {dT:.0f} K")
print(f"R0 rise for this error: {100 * (hot_factor - 1):.1f} %")
print(f"Plateau length when hotter: {switch_hot:.2f} cm")
print(f"Viscosity of pure hydrogen (rough): {viscosity:.1e} Pa s")
print(f"Reynolds number on 4H with this viscosity: {reynolds:.0f}")
print(f"Pressure drop over channel with this viscosity: {drop:.4f} Torr")
print("done: every assertion held")
```

It prints:

```
Temperature: 700 K; total pressure: 80 Torr
Inlet WF6 pressure: 0.50 Torr
Concentration per Torr: 1.3795e+16 cm^-3
Inlet concentration C_in: 6.8975e+15 cm^-3
Gas speed u: 200 cm/s; half-gap H: 1.0 cm
Diffusivity D: 16 cm2/s; film coefficient h: 32 cm/s
Equivalent film thickness D/h: 0.50 cm
Plateau growth rate: 300 nm/min
Tungsten atom density: 6.30e+22 cm^-3
Consumption flux R0: 3.1500e+16 cm^-2 s^-1
Switch concentration R0/h: 9.8438e+14 cm^-3
Switch WF6 pressure: 0.0714 Torr
Inlet surface WF6 pressure: 0.4286 Torr
Plateau length x_switch: 37.54 cm
Decay length ell: 6.250 cm
Length with growth >= 95% of plateau: 37.86 cm
Growth at x = 0.00 cm: 300.0 nm/min
Growth at x = 20.00 cm: 300.0 nm/min
Growth at x = 37.54 cm: 300.0 nm/min
Growth at x = 40.00 cm: 202.5 nm/min
Growth at x = 45.00 cm: 91.0 nm/min
Growth at x = 50.00 cm: 40.9 nm/min
Growth at x = 60.00 cm: 8.3 nm/min
WF6 utilisation over 60 cm: 99.61 %
Corner deficit/sqrt(kappa), kappa=1e-04: 0.9616
Corner deficit/sqrt(kappa), kappa=1e-06: 0.9949
Largest error away from corner, kappa=1e-6: 8.2e-06 R0
Slope 0.1 ell before switch: -0.00010 R0/ell
Slope 0.1 ell after switch: -0.90480 R0/ell
Half-saturation 0.001 Torr: growth at inlet 299.3, at x_switch 273.5 nm/min
Half-saturation 0.010 Torr: growth at inlet 293.2, at x_switch 239.7 nm/min
2D channel: first grid point past plateau: 37.75 cm
Developed-profile prediction: 37.72 cm
2D channel h*H/D on plateau: 2.0588
2D channel h*H/D in tail: 1.8851
Largest 2D - film difference on this grid: 3.45 % of R0
Decay length with axial diffusion: 6.329 cm
Same from boundary-value problem: 6.329 cm
Largest axial-diffusion change: 1.23 % of R0
Rate loss by H2 depletion and dilution at switch: 1.34 %
Gas expansion by reaction at switch: 1.07 %
Activation energy (rough): 0.7 eV; error: 5 K
R0 rise for this error: 8.6 %
Plateau length when hotter: 34.08 cm
Viscosity of pure hydrogen (rough): 1.6e-05 Pa s
Reynolds number on 4H with this viscosity: 35
Pressure drop over channel with this viscosity: 0.0043 Torr
done: every assertion held
```
